# Elliott's Continuum Absorption and the Finite Step at a Direct Gap: a numerical check

```python
"""
Result under test: for a direct, dipole-allowed gap in three dimensions,
  alpha = alpha_free * S,  S = 2 pi eta / (1 - exp(-2 pi eta)),
  eta = sqrt(R/E),  E = photon energy minus gap.
The continuum absorption starts at a finite value. Toward the gap the bound
lines approach the same mean strength per unit energy, so the spectrum
averaged over many lines has no step there.
Symbols: a = exciton radius, R = exciton binding energy, mu = reduced mass,
eps = static dielectric constant, M2 = squared momentum matrix element,
x = E/R. Scaled radial problem (a = R = 1): -u'' - (2/r) u = x u.
"Step units" divide a spectrum by the edge value of the continuum.
Hartree atomic units are used unless a name or comment gives another unit.
Exceptions: absorption coefficients (cm^-1), BOHR (m), FIELD_AU, field and
field_scale (V/m), temp (K), e_c (eV), electro_optic (meV).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

pi = np.pi
HA_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
C_AU = 1 / sc.fine_structure
FIELD_AU = sc.physical_constants["atomic unit of electric field"][0]


def sommerfeld(x):
    z = 2 * pi / np.sqrt(x)
    return -z / np.expm1(-z)


def gauss(y, sigma):
    return np.exp(-0.5 * (y / sigma) ** 2) / (sigma * np.sqrt(2 * pi))


# --- Sommerfeld factor and integral solution against radial integration ---
def integral_solution(k, r):
    eta = 1 / k
    val = quad(lambda s: np.cos(k * r * np.tanh(s / 2) + eta * s)
               / (4 * np.cosh(s / 2) ** 2), -45, 45,
               limit=500, epsabs=1e-12, epsrel=1e-10)[0]
    return np.sinh(pi * eta) / (pi * eta) * r * val


ode_rows = []
for k in (0.4, 1.0, 3.0):
    r0, r_mid, r_end = 1e-6, 5.0, 300.0
    sol = solve_ivp(lambda r, y: [y[1], -(k * k + 2 / r) * y[0]],
                    (r0, r_end), [r0 - r0**2, 1 - 2 * r0],
                    method="DOP853", rtol=1e-10, atol=1e-12,
                    t_eval=[r_mid, r_end])
    assert sol.success
    assert abs(sol.y[0, 0] - integral_solution(k, r_mid)) < 1e-5
    u, du = sol.y[:, 1]
    q = np.sqrt(k * k + 2 / r_end)
    dq = -1 / (r_end**2 * q)
    # slowly varying amplitude, removes the residual Coulomb tail at r_end
    amp2 = q * u * u + (du + dq * u / (2 * q)) ** 2 / q
    s_num = 1 / (k * amp2)
    assert abs(s_num / sommerfeld(k * k) - 1) < 5e-5
    ode_rows.append((k * k, s_num, sommerfeld(k * k)))


# --- spectrum at zero separation from diagonalization in a large sphere ---
def sphere_states(charge, radius=150.0, points=3000):
    h = radius / points
    r = h * np.arange(1, points)
    energy, vec = eigh_tridiagonal(2 / h**2 - 2 * charge / r,
                                   -np.ones(points - 2) / h**2,
                                   select="v", select_range=(-2, 6))
    slope = vec[0] / np.sqrt(h) / (h * (1 - charge * h))
    return energy, slope**2 / (4 * pi)


def sphere_spectrum(states, x, sigma):
    energy, density = states
    return 2 * pi * np.sum(density * gauss(x - energy, sigma))


def bound_part(x, sigma):
    n = np.arange(1, 5001.0)
    return np.sum(2 / n**3 * gauss(x + 1 / n**2, sigma))


def continuum_part(x, sigma, coulomb=True):
    low, high = max(0.0, x - 8 * sigma), x + 8 * sigma
    if high <= 0:
        return 0.0

    def f(y):
        base = np.sqrt(y) / (2 * pi)
        return gauss(x - y, sigma) * base * (sommerfeld(y) if coulomb else 1)
    return quad(f, low, high, limit=300)[0]


def total(x, sigma):
    return bound_part(x, sigma) + continuum_part(x, sigma)


attracted, free = sphere_states(1.0), sphere_states(0.0)
sphere_rows = []
for x in (-1.0, 0.0, 0.5, 2.0):
    numeric, formula = sphere_spectrum(attracted, x, 0.1), total(x, 0.1)
    assert abs(numeric / formula - 1) < 0.01   # grid and box error
    sphere_rows.append((x, numeric, formula))
for x in (1.0, 2.0):
    numeric = sphere_spectrum(free, x, 0.1)
    assert abs(numeric / continuum_part(x, 0.1, False) - 1) < 0.01
edge_total = sphere_spectrum(attracted, 0.0, 0.02)
is_bound = attracted[0] < 0
edge_below = sphere_spectrum((attracted[0][is_bound],
                              attracted[1][is_bound]), 0.0, 0.02)
assert abs(edge_total - 1) < 0.02              # edge level kept at the gap

# --- prefactor of eps2: dispersion integral against finite-field energy ---
size = 60
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
pos = (lower + lower.T) / np.sqrt(2)
mom = 1j * (lower.T - lower) / np.sqrt(2)
ham = np.diag(np.arange(size) + 0.5) + 0.1 * np.linalg.matrix_power(pos, 4)
lev, vec = np.linalg.eigh(ham)
p2 = np.abs(vec.T @ mom @ vec[:, 0])[1:] ** 2
gap = lev[1:] - lev[0]
pol_dispersion = (2 / pi) * np.sum(4 * pi**2 * p2 / gap**3) / (4 * pi)
f = 1e-3
e_plus, e_minus = [np.linalg.eigvalsh(ham + s * f * pos)[0] for s in (1, -1)]
pol_field = -(e_plus + e_minus - 2 * lev[0]) / f**2
assert abs(pol_dispersion / pol_field - 1) < 1e-4

# --- example: GaAs film, rough typical parameters ---
m_e, m_hh, m_lh = 0.067, 0.50, 0.08
eps, eps_high, n_ref = 12.9, 10.9, 3.6
gap_ev, ep_ev = 1.519, 25.0
thickness_um, doping_cm3, temp = 0.5, 1e14, 10.0
sigma_cold, sigma_warm = 0.3, 4.0              # Gaussian sigma, meV
M2 = ep_ev / HA_EV / 6
mu = m_e * m_hh / (m_e + m_hh)
mu_lh = m_e * m_lh / (m_e + m_lh)
a, R = eps / mu, mu / (2 * eps**2)
R_mev, a_nm = R * HA_EV * 1e3, a * BOHR * 1e9
per_cm = 1 / (BOHR * 100)


def prefactor(e_mev):
    omega = (gap_ev + e_mev / 1e3) / HA_EV
    return 8 * pi**2 * M2 / (n_ref * C_AU * omega)


def alpha_free(e_mev):
    k = np.sqrt(2 * mu * e_mev / 1e3 / HA_EV)
    return prefactor(e_mev) * mu * k / (2 * pi**2) * per_cm


def alpha_coulomb(e_mev):
    return alpha_free(e_mev) * sommerfeld(e_mev / R_mev)


def edge_value(mass, dielectric):
    return prefactor(0) * mass**2 / (pi * dielectric) * per_cm


step = edge_value(mu, eps)
assert abs(alpha_coulomb(1e-6) / step - 1) < 1e-6
from_sphere = (prefactor(2 * R_mev) * sphere_spectrum(attracted, 2.0, 0.1)
               / (2 * pi * a**3 * R) * per_cm)
assert abs(from_sphere / alpha_coulomb(2 * R_mev) - 1) < 0.01
omega_gap = gap_ev / HA_EV
eps2 = n_ref * C_AU * (step / per_cm) / omega_gap
atten = 2 * omega_gap / C_AU * np.sqrt(n_ref**2 + 1j * eps2).imag * per_cm
assert abs(atten / step - 1) < 1e-3


def broadened(e_mev, sigma_mev):
    scale = prefactor(e_mev) / prefactor(0)
    return step * scale * total(e_mev / R_mev, sigma_mev / R_mev)


# --- sizes of neglected effects ---
eps_si = eps * sc.epsilon_0
field = sc.e * doping_cm3 * 1e6 * thickness_um * 1e-6 / (2 * eps_si)
field_scale = R_mev * 1e-3 / (a_nm * 1e-9)
f_au = field / FIELD_AU
z = np.geomspace(10, 1e6, 200001)
saddle = -np.max(-1 / (eps * z) - f_au * z)
assert abs(saddle / (2 * np.sqrt(f_au / eps)) - 1) < 1e-5
electro_optic = (f_au**2 / (2 * mu)) ** (1 / 3) * HA_EV * 1e3
debye_nm = np.sqrt(eps_si * sc.k * temp / (doping_cm3 * 1e6)) / sc.e * 1e9
kane = (1 - m_e) ** 2 / gap_ev                 # two-band estimate, 1/eV
e_c = 0.050 * mu / m_e                         # electron share of 50 meV
nonparab = (1 + 2 * kane * e_c) * np.sqrt(1 + kane * e_c) - 1
depth = step * thickness_um * 1e-4
reflect = ((n_ref - 1) / (n_ref + 1)) ** 2
x_ten = brentq(lambda x: sommerfeld(x) - 1.1, 10, 1e5)

print("TESTS")
for x, s_num, s_for in ode_rows:
    print(f"E/R={x:.2f}: S radial {s_num:.5f}, formula {s_for:.5f}")
for x, num, form in sphere_rows:
    print(f"E/R={x:.1f}: sphere {num:.4f}, formula {form:.4f} (step units)")
print(f"sphere total at gap, sigma 0.02 R: {edge_total:.4f} step units")
print(f"  part from states below gap: {edge_below:.4f} step units")
print(f"polarizability: dispersion {pol_dispersion:.6f},"
      f" field {pol_field:.6f} a.u.")
print("INPUTS (rough typical GaAs)")
print(f"masses e, hh, lh: {m_e}, {m_hh}, {m_lh} electron masses")
print(f"eps static {eps}, high-frequency {eps_high}; index {n_ref}")
print(f"gap {gap_ev} eV; E_P {ep_ev} eV; temperature {temp} K")
print(f"film {thickness_um} um; residual doping {doping_cm3:.0e} cm^-3")
print(f"sigma: {sigma_cold} meV at 10 K, {sigma_warm} meV at 300 K")
print("RESULTS")
print(f"reduced mass mu: {mu:.5f} electron masses")
print(f"M2 = {M2:.4f} a.u.; K at gap = {prefactor(0):.4f} a.u.")
print(f"R = {R_mev:.3f} meV; a = {a_nm:.2f} nm = {a:.1f} bohr")
print(f"edge absorption: {step:.0f} cm^-1 = {step / per_cm:.3e} bohr^-1")
for e in (0.1, 1.0, 5.0, 20.0, 50.0):
    print(f"E={e:.1f} meV: free {alpha_free(e):.0f}, Coulomb"
          f" {alpha_coulomb(e):.0f} cm^-1, S={sommerfeld(e / R_mev):.3f}")
rise = sommerfeld(1.0) / (2 * pi) - 1
print(f"rise of D from edge to E=R: {100 * rise:.3f} %")
print(f"S falls to 1.1 at E = {x_ten * R_mev / 1e3:.2f} eV")
for e in (-0.5, 0.0, 0.5):
    print(f"broadened total, 10 K, E={e:.1f} meV:"
          f" {broadened(e, sigma_cold):.0f} cm^-1")
print("NEGLECTED EFFECTS")
print(f"light-hole edge absorption: {edge_value(mu_lh, eps):.0f} cm^-1")
print(f"edge with high-frequency eps: {edge_value(mu, eps_high):.0f} cm^-1")
print(f"nonparabolic density rise at 50 meV: {100 * nonparab:.1f} %")
print(f"broadened total at gap, 300 K sigma:"
      f" {broadened(0.0, sigma_warm):.0f} cm^-1")
print(f"kT: {sc.k * temp / sc.e * 1e3:.3f} meV at 10 K,"
      f" {sc.k * 300 / sc.e * 1e3:.2f} meV at 300 K")
print(f"depleted-film surface field: {field / 1e5:.3f} kV/cm")
print(f"exciton field scale R/(e a): {field_scale / 1e5:.2f} kV/cm")
print(f"field barrier top below gap: {saddle * HA_EV * 1e3:.2f} meV")
print(f"n=2 binding energy: {R_mev / 4:.2f} meV")
print(f"electro-optic energy: {electro_optic:.2f} meV")
print(f"Debye length if carriers stay free, 10 K: {debye_nm:.1f} nm")
print(f"alpha*d at edge: {depth:.3f}; one pass passes {np.exp(-depth):.3f}")
print(f"surface reflectance {reflect:.3f}; fringe amplitude about"
      f" {2 * reflect * np.exp(-depth):.2f}")
print("all tests passed")
```

It prints:

```
TESTS
E/R=0.16: S radial 15.70796, formula 15.70797
E/R=1.00: S radial 6.29494, formula 6.29494
E/R=9.00: S radial 2.38853, formula 2.38853
E/R=-1.0: sphere 7.9897, formula 7.9788 (step units)
E/R=0.0: sphere 0.9959, formula 0.9933 (step units)
E/R=0.5: sphere 1.0027, formula 1.0002 (step units)
E/R=2.0: sphere 1.0144, formula 1.0119 (step units)
sphere total at gap, sigma 0.02 R: 1.0025 step units
  part from states below gap: 0.4603 step units
polarizability: dispersion 0.681376, field 0.681376 a.u.
INPUTS (rough typical GaAs)
masses e, hh, lh: 0.067, 0.5, 0.08 electron masses
eps static 12.9, high-frequency 10.9; index 3.6
gap 1.519 eV; E_P 25.0 eV; temperature 10.0 K
film 0.5 um; residual doping 1e+14 cm^-3
sigma: 0.3 meV at 10 K, 4.0 meV at 300 K
RESULTS
reduced mass mu: 0.05908 electron masses
M2 = 0.1531 a.u.; K at gap = 0.4390 a.u.
R = 4.831 meV; a = 11.55 nm = 218.3 bohr
edge absorption: 7146 cm^-1 = 3.782e-05 bohr^-1
E=0.1 meV: free 164, Coulomb 7146 cm^-1, S=43.670
E=1.0 meV: free 517, Coulomb 7141 cm^-1, S=13.810
E=5.0 meV: free 1153, Coulomb 7137 cm^-1, S=6.189
E=20.0 meV: free 2284, Coulomb 7390 cm^-1, S=3.235
E=50.0 meV: free 3542, Coulomb 8062 cm^-1, S=2.276
rise of D from edge to E=R: 0.187 %
S falls to 1.1 at E = 5.08 eV
broadened total, 10 K, E=-0.5 meV: 6585 cm^-1
broadened total, 10 K, E=0.0 meV: 7164 cm^-1
broadened total, 10 K, E=0.5 meV: 7144 cm^-1
NEGLECTED EFFECTS
light-hole edge absorption: 2722 cm^-1
edge with high-frequency eps: 8457 cm^-1
nonparabolic density rise at 50 meV: 6.4 %
broadened total at gap, 300 K sigma: 8249 cm^-1
kT: 0.862 meV at 10 K, 25.85 meV at 300 K
depleted-film surface field: 0.351 kV/cm
exciton field scale R/(e a): 4.18 kV/cm
field barrier top below gap: 3.96 meV
n=2 binding energy: 1.21 meV
electro-optic energy: 0.93 meV
Debye length if carriers stay free, 10 K: 78.4 nm
alpha*d at edge: 0.357; one pass passes 0.700
surface reflectance 0.319; fringe amplitude about 0.45
all tests passed
```
